## Where the small penetration depth enters

For two thick plasma-model metal coatings with flat, parallel faces, a vacuum gap $D$ and zero temperature, the attractive pressure to first order in the penetration depth $\delta=c/\omega_p$ is

$$P\simeq P_0\left(1-\frac{16}{3}\frac{\delta}{D}\right),\qquad P_0=\frac{\pi^2\hbar c}{240D^4}.$$

I count attraction as positive. The assumption I examine is $D\gg\delta$, used to stop at the linear term. I keep the other premises and derive the quadratic one.

**Starting point.** Let $i\xi$ be the imaginary frequency, $k$ the wavevector along the faces, $\kappa=\sqrt{k^2+\xi^2/c^2}$ and $u=\xi/(c\kappa)$, so that $0\le u\le1$. The Lifshitz formula becomes

$$P=\frac{\hbar c}{2\pi^2}\int_0^1du\int_0^\infty d\kappa\,\kappa^3\sum_{p=\mathrm{TE,TM}}\frac{1}{r_p^{-2}e^{2\kappa D}-1}.$$

With $\varepsilon(i\xi)=1+\omega_p^2/\xi^2$ and $x=\kappa\delta$, the Fresnel coefficients give

$$r_{\rm TE}^{-2}=e^{4\,\mathrm{arsinh}\,x},\qquad r_{\rm TM}^{-2}=e^{4\,\mathrm{artanh}\,q},\qquad q=\frac{xu^2\sqrt{1+x^2}}{1+x^2u^2}.$$

**First use of the assumption.** The factor $e^{-2\kappa D}$ confines $\kappa$ to the order of $1/D$, so $x$ is of order $\delta/D$ and I can expand in it. Both exponents are odd in $x$:

$$4\,\mathrm{arsinh}\,x=4x+O(x^3),\qquad 4\,\mathrm{artanh}\,q=4xu^2+O(x^3).$$

They have no quadratic term. Through second order, the metal therefore acts as a wider gap: $D+2\delta$ for TE and $D+2\delta u^2$ for TM. Since $\int_0^\infty \kappa^3d\kappa/(e^{2\kappa L}-1)=\pi^4/(240L^4)$,

$$\frac{P}{P_0}=\frac12\int_0^1du\left[\left(1+\frac{2\delta}{D}\right)^{-4}+\left(1+\frac{2\delta u^2}{D}\right)^{-4}\right]+O\!\left(\frac{\delta^3}{D^3}\right).$$

**Second use.** The linear result also cuts the expansion of these fourth powers. I use $(1+2z)^{-4}=1-8z+40z^2+O(z^3)$, with $\int_0^1u^2du=1/3$ and $\int_0^1u^4du=1/5$. The quadratic coefficients are 40 for TE and 8 for TM; their mean is 24:

$$\boxed{\frac{P}{P_0}=1-\frac{16}{3}\frac{\delta}{D}+24\frac{\delta^2}{D^2}+O\!\left(\frac{\delta^3}{D^3}\right)}$$

The new term is positive, so it restores part of the attraction removed by the linear term. The restored fraction is $9\delta/(2D)$.

## Size at the wafer gap

I take two metal-coated wafers 300 nm apart and give the coating an assumed plasma energy $\hbar\omega_p$ of 15 eV. The numbers below belong to this model coating. Its penetration depth is 13.2 nm, and $P_0$ is 0.161 Pa.

| Evaluation | $P/P_0$ | $P$ (Pa) |
|---|---:|---:|
| First order | 0.7661 | 0.1230 |
| Second order | 0.8123 | 0.1304 |
| Full integral | 0.8058 | 0.1293 |

The quadratic term adds 0.00741 Pa, which is 4.61 % of $P_0$ and 6.02 % of the first-order pressure. It cancels 19.7 % of the linear reduction.

The full integral lies between the two truncated values. Keeping the quadratic term cuts the truncation error to less than a quarter of its first-order size, so at this gap I keep it.